\section*{Orbital Size, Hopping and Onsite Repulsion in Deep Moire Wells}

\section{Definitions and conventions}

A carrier of effective mass $m$ moves in two dimensions in the triangular potential
\begin{equation}
V(\mathbf r)=-2V_0\sum_{j=1}^{3}\cos(\mathbf G_j\cdot\mathbf r),\qquad V_0>0,\quad G=|\mathbf G_j|=\frac{4\pi}{\sqrt3\,a},
\end{equation}
where $a$ is the moire period. The three vectors are $\mathbf G_1=G(0,1)$ and $\mathbf G_{2,3}=G(\pm\sqrt3/2,-1/2)$. One minimum lies at the origin and a nearest neighbour at $(a,0)$. For holes, $V$ is the hole energy. Spin and valley enter as labels; the mass is isotropic.

When $a$ varies, $V_0$, $m$ and the relative permittivity $\varepsilon$ are held fixed. In units of $V_0$ and $a$, the one-carrier results depend only on the dimensionless depth
\begin{equation}
\lambda=\frac{a\sqrt{mV_0}}{\hbar},
\end{equation}
which is proportional to $a$. Deep wells mean $\lambda\gg1$. Constants are kept explicit, and numbers are in nm and meV. The hopping $t$ is defined by the matrix element $-t$ between neighbouring orbitals. The Coulomb strength is written $e_*^2=e^2/(4\pi\varepsilon_0\varepsilon)$.

\section{The harmonic well and the orbital size}

Let $\theta_j$ be the angle between $\mathbf r$ and $\mathbf G_j$. Since $\cos^2\theta=\frac12+\frac12\cos2\theta$ and $\cos^4\theta=\frac38+\frac12\cos2\theta+\frac18\cos4\theta$, and the $\cos2\theta_j$ and $\cos4\theta_j$ sum to zero over three directions $120^\circ$ apart,
\begin{equation}
\sum_j(\mathbf G_j\cdot\mathbf r)^2=\tfrac32G^2r^2,\qquad \sum_j(\mathbf G_j\cdot\mathbf r)^4=\tfrac98G^4r^4 .
\end{equation}
Expanding the cosines to fourth order and inserting $G^2=16\pi^2/(3a^2)$ gives
\begin{align}
V&=-2V_0\left[3-\tfrac12\cdot\tfrac32G^2r^2+\tfrac1{24}\cdot\tfrac98G^4r^4\right]+\dots\nonumber\\
&=-6V_0+8\pi^2V_0\frac{r^2}{a^2}-\frac{8\pi^4}{3}V_0\frac{r^4}{a^4}+\dots
\end{align}
Equating the quadratic term to $\frac12m\omega^2r^2$ gives $\omega=(4\pi/a)\sqrt{V_0/m}$. The ground orbital is $e^{-r^2/2\ell^2}/(\sqrt\pi\,\ell)$ with $\ell^2=\hbar/(m\omega)$, so
\begin{equation}
\hbar\omega=\frac{4\pi V_0}{\lambda}\propto a^{-1},\qquad
\ell=\frac{a}{\sqrt{4\pi\lambda}}\propto a^{1/2}.
\label{ell}
\end{equation}
The orbital grows with the period, but $\ell/a$ falls as $a^{-1/2}$: the carrier occupies a shrinking fraction of its cell.

\paragraph{Depth condition.}
On the line joining two neighbours $V(x,0)=-2V_0[1+2\cos(2\pi x/a)]$. The saddle at $x=a/2$ has $V=2V_0$, which is $8V_0$ above the minimum. For the maximum, the three phases $\alpha,\beta,\gamma$ sum to zero. With $c=\cos(\alpha/2)$ the sum of cosines is $2c^2-1+2c\cos\frac{\beta-\gamma}2\ge2c^2-1-2|c|\ge-\frac32$, so $V\le3V_0$. Equality holds where all three cosines are $-\frac12$, as at $(a/2,\,a/(2\sqrt3))$, so the maximum is $9V_0$ above the minimum. The harmonic zero-point energy in two dimensions is $\hbar\omega$. It lies below the saddle if $\lambda>\pi/2$, which is a minimum requirement and does not ensure accuracy.

\paragraph{Quartic shift.}
In the ground orbital $s=r^2/\ell^2$ has the distribution $e^{-s}$, so $\langle r^4\rangle=2\ell^4$. With $\ell^4/a^4=1/(16\pi^2\lambda^2)$ the level is
\begin{equation}
E=V_0\left[-6+\frac{4\pi}{\lambda}-\frac{\pi^2}{3\lambda^2}+O(\lambda^{-3})\right].
\end{equation}
The shift is a fraction $\pi/(12\lambda)$ of $\hbar\omega$. Its negative sign shows that the true well is softer than the parabola. Plane-wave levels at $\lambda=10$ and 20, extrapolated to infinite $\lambda$, give the coefficient $-3.287$, against $-\pi^2/3=-3.290$.

\section{Onsite Coulomb repulsion}

\subsection{The bare matrix element}

Put two carriers of opposite spin in the same orbital. Each coordinate of each carrier has variance $\ell^2/2$, so each component of their separation has variance $\ell^2$. The separation therefore has density $e^{-r^2/2\ell^2}/(2\pi\ell^2)$, and
\begin{equation}
U=e_*^2\int_0^\infty\frac{2\pi r\,dr}{2\pi\ell^2}\,\frac{e^{-r^2/2\ell^2}}{r}
=\sqrt{\frac\pi2}\,\frac{e_*^2}{\ell}
=\pi\sqrt{2\lambda}\,\frac{e_*^2}{a}\propto a^{-1/2}.
\label{U}
\end{equation}
Wannier orbitals built from the periodic problem at $\lambda=6$ and 12, extrapolated to infinite $\lambda$, reproduce $\ell$ and $U$ within 0.5 per cent.

\subsection{When the two carriers avoid each other}

Equation (\ref{U}) is the energy cost of double occupation only if the repulsion leaves the orbitals unchanged, which requires $U\ll\hbar\omega$. In a harmonic well the correction can be found, because the centre of mass separates. The relative motion has reduced mass $m/2$:
\begin{equation}
H_{\rm rel}=-\frac{\hbar^2}{m}\nabla^2+\frac{m\omega^2r^2}{4}+\frac{e_*^2}{r}.
\end{equation}
Measuring length in $\ell$ and energy in $\hbar\omega$ turns this into
\begin{equation}
h=-\nabla^2+\frac{r^2}4+\frac\kappa r,\qquad
\kappa=\frac{e_*^2}{\ell\hbar\omega}\propto a^{1/2}.
\end{equation}
If $\epsilon(\kappa)$ is the lowest eigenvalue, the pair energy above the well bottom is $\hbar\omega(1+\epsilon)$, the first term being the centre-of-mass zero-point energy. Subtracting $2\hbar\omega$ for two separate carriers gives the relaxed cost
\begin{equation}
U_{\rm r}=\hbar\omega\,[\epsilon(\kappa)-1].
\end{equation}
For small $\kappa$ first-order perturbation theory returns $U$. The unrelaxed pair is a trial state, so $U_{\rm r}\le U$ in general.

At $\kappa=1$ the function $f=(1+r)e^{-r^2/4}$ solves the problem. Direct differentiation gives
\begin{equation}
hf=\left[1+2r-\frac1r+\frac{\kappa(1+r)}r\right]e^{-r^2/4},
\end{equation}
which for $\kappa=1$ is $2(1+r)e^{-r^2/4}$. As $f$ has no node it is the ground state, $\epsilon=2$ and $U_{\rm r}=\hbar\omega$. The bare formula gives $1.25\,\hbar\omega$.

For large $\kappa$ the carriers sit near the minimum of $r^2/4+\kappa/r$. There $r^3=2\kappa$ and the energy is $\frac34(2\kappa)^{2/3}$, so
\begin{equation}
U_{\rm r}\to\tfrac34\hbar\omega(2\kappa)^{2/3}\propto a^{-1}a^{1/3}=a^{-2/3}.
\end{equation}
Since $\kappa$ grows with $a$, a longer period drives the pair towards this classical regime and away from (\ref{U}). The result assumes that both carriers stay in the harmonic part of the well. Their separation $(2\kappa)^{1/3}\ell\propto a^{2/3}$ grows more slowly than the period, so this condition is better met at long periods.

\section{Neighbour hopping}

\subsection{What harmonic orbitals give}

Take Gaussians $L$ and $R$ on two neighbouring sites. To leading order in their overlap $S_G$,
\begin{equation}
t_G=S_GH_{LL}-H_{LR},\qquad S_G=e^{-a^2/4\ell^2}=e^{-\pi\lambda}.
\end{equation}
The product $LR$ is $S_G$ times a normalized Gaussian centred at the midpoint, with $\langle|\mathbf r-\mathbf a|^2\rangle=a^2/4+\ell^2$, where $\mathbf a=(a,0)$. The oscillator equation for $R$ replaces the kinetic operator by $\hbar\omega-\frac12m\omega^2|\mathbf r-\mathbf a|^2$, so
\begin{equation}
T_{LR}=S_G\frac{\hbar\omega}2\left(1-\frac{a^2}{4\ell^2}\right),\qquad T_{LL}=\frac{\hbar\omega}2 .
\end{equation}
Averaging a cosine over either Gaussian multiplies its value at the centre by $\eta=e^{-G^2\ell^2/4}=e^{-\pi/(3\lambda)}$. The three cosines sum to $3$ at a minimum and to $1-1-1=-1$ at the midpoint, so $V_{LL}=-6V_0\eta$ and $V_{LR}=2V_0\eta S_G$. Collecting terms with $a^2/(8\ell^2)=\pi\lambda/2$,
\begin{equation}
t_G=S_G\left[\hbar\omega\frac{a^2}{8\ell^2}-8V_0\eta\right]=V_0\left[2\pi^2-8e^{-\pi/(3\lambda)}\right]e^{-\pi\lambda}.
\end{equation}

This has the wrong exponent. Hopping depends on the tail under the barrier, and the Gaussian tail belongs to the parabola $8\pi^2V_0x^2/a^2$. The true barrier is $8V_0\sin^2(\pi x/a)$, which is lower. The tail must be computed in the true potential.

\subsection{The tail of the true orbital}

Write the left orbital as $\psi=Ae^{-S/\hbar}$ and insert it in the Schr\"odinger equation with energy $V_{\min}+\hbar\omega$. Treating $\hbar\omega$ as first order in $\hbar$, the two leading orders are
\begin{align}
|\nabla S|^2&=2m(V-V_{\min}),\label{eik}\\
2\nabla S\cdot\nabla A+A\nabla^2S&=2m\omega A.\label{trans}
\end{align}
The neglected term $\nabla^2A$ gives relative corrections of order $1/\lambda$.

Since $V$ is even in $y$, near the line between the wells $S=S_0(x)+\frac12q(x)y^2$. Let $u=\pi x/a$ and $P=\sqrt{mV_0}$. Equation (\ref{eik}) at $y=0$ gives
\begin{equation}
p\equiv S_0'=4P\sin u,\qquad
\frac1\hbar\int_0^a p\,dx=\frac{4P}\hbar\cdot\frac{2a}\pi=\frac{8\lambda}\pi .
\end{equation}
This path must have the least action. Bent paths $y=b\sin(\pi x/a)$ with $|b|/a=0.05$, 0.1, 0.2 and 0.3 all have a larger action (the sign of $b$ is immaterial, as $V$ is even in $y$). That supports the choice but does not prove a global minimum.

\paragraph{Transverse width.}
The $y^2$ terms of (\ref{eik}) give $pq'+q^2=mV_{yy}$. From $V=-2V_0[\cos Gy+2\cos2u\cos(Gy/2)]$,
\begin{equation}
V_{yy}(x,0)=2V_0G^2\left(1+\tfrac12\cos2u\right)=\frac{16\pi^2V_0}{a^2}\left(1-\tfrac23\sin^2u\right).
\end{equation}
Setting $q=4\pi Pg/a$ and cancelling $16\pi^2P^2/a^2$ leaves
\begin{equation}
\sin u\,g'+g^2=1-\tfrac23\sin^2u,\qquad g(0)=1,
\end{equation}
where primes on $g$ and $w$ mean $d/du$; the initial value matches the harmonic orbital. The substitution $g=\sin u\,w'/w$ makes this linear:
\begin{equation}
\sin u\,(\sin u\,w')'=\left(1-\tfrac23\sin^2u\right)w .
\label{w}
\end{equation}
Let $F(u)=P_\nu(\cos u)$ be the Legendre function with $\nu(\nu+1)=\frac23$, so $\nu=0.4574$. It obeys $F''+\cot u\,F'+\frac23F=0$. Differentiating this once and multiplying by $\sin^2u$ shows that $F'$ solves (\ref{w}). Near $u=0$, $F=1-u^2/6$, so the solution with $w\simeq u$ is $w=-3F'=3\sin u\,P_\nu'(\cos u)$.

\paragraph{Amplitude.}
On the line $\nabla^2S=p'+q=(4\pi P/a)(\cos u+g)$ and $m\omega=4\pi P/a$. Equation (\ref{trans}) becomes
\begin{equation}
\frac{d\ln A}{du}=\frac{2-\cos u-g}{2\sin u}=\frac1{\sin u}-\frac{\cos u}{2\sin u}-\frac{w'}{2w}.
\end{equation}
Its integral, normalized to the harmonic value $A_0$ at $u=0$, is
\begin{equation}
A=A_0\frac{2\tan(u/2)}{\sqrt{w\sin u}},\qquad A_0^2=\frac1{\pi\ell^2}=\frac{4\lambda}{a^2}.
\end{equation}
At the midplane, marked by a subscript $m$ on $A$, $p$, $q$, $g$ and $w$, $A_m^2=4A_0^2/w_m$.

\subsection{Flux through the midplane}

To isolate the hopping between one pair of neighbours, keep only these two wells and replace the others by barriers; this leaves $t$ unchanged to leading order. The even state of the pair, $\psi_+\simeq(L+R)/\sqrt2$, then has energy lower than that of $L$ by $t$. Take $L\,H\psi_+-\psi_+HL$ and integrate over the half-plane $x<a/2$. The energies give $-t/\sqrt2$. Integration by parts leaves a boundary term, in which $\partial_x\psi_+=0$ and $\psi_+=\sqrt2L$ by symmetry:
\begin{equation}
-\frac t{\sqrt2}=\frac{\hbar^2}{2m}\sqrt2\int L\,\partial_xL\,dy .
\end{equation}
To leading order $\partial_xL=-(p_m/\hbar)L$. The Gaussian integral over $y$ then gives
\begin{align}
t&=\frac{\hbar p_m}mA_m^2e^{-8\lambda/\pi}\sqrt{\frac{\pi\hbar}{q_m}}\nonumber\\
&=\frac{4\hbar P}m\cdot\frac{16\lambda}{a^2w_m}\cdot\frac a{2\sqrt{g_m\lambda}}\,e^{-8\lambda/\pi}
=\frac{32V_0}{w_m\sqrt{g_m\lambda}}\,e^{-8\lambda/\pi},
\end{align}
using $q_m=4\pi\hbar\lambda g_m/a^2$ and $\hbar P/(ma)=V_0/\lambda$.

At $u=\pi/2$, $g_m=w_m'/w_m$, so $w_m\sqrt{g_m}=\sqrt{w_mw_m'}$. Also $w_m=3P_\nu'(0)$, and $w_m'=-3F''=2F=2P_\nu(0)$. To find the product, note that $P_\nu(z)$ and $P_\nu(-z)$ solve the same Legendre equation, so $(1-z^2)$ times their Wronskian is constant. At $z=0$ it equals $-2P_\nu(0)P_\nu'(0)$. Near $z=1$, the series of $P_\nu(-z)$ in powers of $(1+z)/2$ has coefficients tending to $1/[\Gamma(-\nu)\Gamma(1+\nu)n]=-\sin(\pi\nu)/(\pi n)$. Hence $P_\nu(-z)\simeq(\sin\pi\nu/\pi)\ln[(1-z)/2]$, and the constant is $-2\sin(\pi\nu)/\pi$. Thus $w_mw_m'=6\sin(\pi\nu)/\pi$ and
\begin{equation}
t\simeq C\,V_0\,\lambda^{-1/2}e^{-8\lambda/\pi},\qquad
C=32\sqrt{\frac{\pi}{6\sin\pi\nu}}=23.26 .
\label{t}
\end{equation}
The dependence on period is $a^{-1/2}$ times an exponential in $a$, with local slope
\begin{equation}
\frac{d\ln t}{d\ln a}=-\frac12-\frac{8\lambda}\pi .
\end{equation}
No single power law describes it.

\subsection{Accuracy at finite depth}

Hoppings from plane-wave bands, taken here as one ninth of the bandwidth and divided by (\ref{t}), are 0.910, 0.929, 0.945 and 0.955 at $\lambda=4$, 5, 6.5 and 8. A cubic in $1/\lambda$ through these points extrapolates to 1.004. The data follow $1-0.36/\lambda$ closely; this is an empirical correction, not a derived coefficient. At $\lambda=2.75$ it gives 0.87, while the bands give 0.86 from the nearest-neighbour Fourier coefficient (the definition used in the table below) and 0.85 from one ninth of the bandwidth.

\section{Worked example}

Take $m=0.4\,m_e$, $V_0=10$ meV, $\varepsilon=5$ and $a=12$ nm. With $\hbar^2/m_e=76.20$ meV\,nm$^2$ and $e^2/(4\pi\varepsilon_0)=1440$ meV\,nm,
\begin{align}
\lambda&=12\sqrt{0.4\times10/76.20}=2.75,\nonumber\\
\ell&=12/\sqrt{4\pi\times2.749}=2.04\ \mathrm{nm},\nonumber\\
\hbar\omega&=4\pi\times10/2.749=45.7\ \mathrm{meV},\nonumber\\
U&=1.2533\times1440/(5\times2.042)=177\ \mathrm{meV},\nonumber\\
t&=23.26\times10\times2.749^{-1/2}e^{-7.00}=0.128\ \mathrm{meV}.
\end{align}
The bands give $t=0.110$ meV. Changing $a$ alone gives the following energies in meV:

\begin{center}
\begin{tabular}{rrrrrr}
$a$ (nm) & $U$ & $U_{\rm r}$ & $t$, (\ref{t}) & $t$, bands & $t_G$\\
10 & 194 & 122 & 0.450 & 0.360 & 0.110\\
12 & 177 & 108 & 0.128 & 0.110 & 0.025\\
16 & 153 & 90 & 0.0107 & 0.0097 & 0.0014\\
20 & 137 & 78 & 0.00093 & 0.00086 & 0.00007
\end{tabular}
\end{center}

Doubling the period from 10 to 20 nm lowers the harmonic $U$ by a factor $\sqrt2$ and the band hopping by about 420. The Gaussian estimate is too small by a factor of 3 at 10 nm and 11 at 20 nm. The relaxed cost falls with an average power $-0.64$, between the weak and strong limits.

At 12 nm $U/\hbar\omega=3.9$ and $\kappa=3.1$, so the bare $U$ is not the cost of double occupation. Relaxation lowers it to 108 meV, a result for an unbounded parabola. This exceeds the 80 meV saddle, but it includes the mutual repulsion, so the comparison does not show whether the pair leaves the well. To first order, replacing the parabola by the true potential lowers the relaxed cost by about 11 per cent. Neither the bare nor the relaxed value should be taken as a Hubbard gap without a calculation for two carriers in the full potential.

\section{Use for real bilayers}

The parameters are rough values in the regime of holes in twisted WSe$_2$/MoSe$_2$. For equal lattice constants of about 0.33 nm, a 12 nm period corresponds to a twist of $1.6^\circ$. The following estimates change one condition at a time at $a=12$ nm.

\begin{itemize}
\item \emph{Well shape.} The Wannier orbital has root-mean-square radius 2.36 nm, 15 per cent above $\ell$, and bare repulsion 157 meV, 11 per cent below (\ref{U}). Over the periods in the table its radius grows more slowly than the deep-well law $a^{1/2}$.
\item \emph{Screening.} Gates 20 nm above and below reduce the Gaussian $U$ from 177 to 167 meV. An assumed layer screening length of 1 nm, without gates, reduces it to 132 meV.
\item \emph{Potential phase.} Real bilayers need not have the symmetric potential used here, and the phase fitted for WSe$_2$/MoSe$_2$ is not close to zero, so the symmetric model shares only the energy and length scales of that bilayer. Adding $30^\circ$ to each cosine argument at fixed $V_0$ multiplies the band hopping by 1.7.
\item \emph{Potential strength.} Raising $V_0$ by 10 per cent multiplies the band hopping by 0.77. Lattice relaxation can make $V_0$ and the potential's shape depend on $a$; the scaling laws at fixed $V_0$ then fail, most severely for $t$.
\item \emph{Other couplings.} Second- and third-neighbour hoppings are $-0.015$ and $-0.010$ of the first. The repulsion between neighbouring sites, estimated as $e_*^2/a$, is 24 meV, far above $t$, so an onsite-only interaction is incomplete.
\item \emph{Temperature.} At 4 K, $k_BT=0.34$ meV exceeds $t$ and is about a third of the 0.98 meV bandwidth. The gap to the next band is 30 meV.
\item \emph{Nonparabolicity.} The harmonic mean kinetic energy, $\hbar\omega/2$, is 1.4 per cent of a rough 1.6 eV semiconductor gap; the softer true well lowers this to about 1.1 per cent. A uniform mass change of 1.4 per cent would move $t$ by about 5 per cent, since $d\ln t/d\ln m=-\frac14-4\lambda/\pi=-3.75$. This measures the sensitivity to mass, not the nonparabolic shift itself: under the barrier the local kinetic energy is negative, and in a two-band model the mass correction there has the opposite sign to that in the well. A two-band dispersion with this gap, used directly in the band calculation, lowers $t$ by only about 1.4 per cent.
\end{itemize}

For implementation, (\ref{ell}) sets the length scale and (\ref{t}), with its finite-depth correction, gives a first estimate of $t$. Both are derived for the symmetric, zero-phase potential; with a phase the curvature and the barrier change, and the hopping should come from the bands. Near $\lambda\approx2$ the hopping should come from the bands: at 10 nm, where $\lambda=2.3$, (\ref{t}) is already 25 per cent above the band value.

\section*{Table of computed values}
\begin{verbatim}
hopping constant C: 23.259; nu: 0.4574
C from numerical tail equations: 23.259
lam=4.0: t(bands)/t(formula) = 0.9100
lam=5.0: t(bands)/t(formula) = 0.9285
lam=6.5: t(bands)/t(formula) = 0.9450
lam=8.0: t(bands)/t(formula) = 0.9554
that ratio extrapolated to infinite lam: 1.0041
quartic shift times lam^2/V0, extrapolated: -3.287
  formula -pi^2/3: -3.290
Wannier/formula, infinite lam: size 0.9958, U 1.0022
two-carrier cost, power of kappa at large kappa: 0.669
inputs: m=0.4 m_e, V0=10.0 meV, eps=5.0, a=12.0 nm
twist for equal lattices of 0.33 nm: 1.58 deg
hbar^2/m_e: 76.20 meV nm^2; e^2/(4 pi eps0): 1440.0 meV nm
saddle height: 80.0 meV; maximum: 90.0 meV
table: lengths in nm, energies in meV
a | lam | ell | hbar omega | U bare | U relaxed
10 | 2.291 | 1.864 | 54.85 | 193.7 | 121.5
12 | 2.749 | 2.042 | 45.71 | 176.8 | 108.1
16 | 3.666 | 2.357 | 34.28 | 153.1 | 89.9
20 | 4.582 | 2.636 | 27.42 | 136.9 | 77.9
a | t formula | t bands | t Gaussian (meV)
10 | 4.495e-01 | 3.603e-01 | 1.098e-01
12 | 1.278e-01 | 1.095e-01 | 2.531e-02
16 | 1.072e-02 | 9.672e-03 | 1.368e-03
20 | 9.298e-04 | 8.573e-04 | 7.486e-05
power of a in relaxed U, 10 to 20 nm: -0.642
at a=12 nm: local slope dln t/dln a = -7.50
kappa: 3.086; U bare/hbar omega: 3.87
U bare/t bands: 1614; U relaxed/t bands: 987
quartic level shift: -4.35 meV
Wannier size: 2.358 nm; Wannier U: 156.7 meV
lowest band width: 0.977 meV; gap to next band: 29.88 meV
second-neighbour hopping/first: -0.0150
U bare with two gates at 20 nm: 166.9 meV
U bare with layer screening length 1 nm: 132.3 meV
neighbour repulsion e^2/(4 pi eps0 eps a): 24.0 meV
t(potential phase 30 deg)/t(phase 0): 1.696
t(V0 raised by 10 percent)/t: 0.772
kT at 4 K: 0.345 meV
mean kinetic energy/semiconductor gap of 1600 meV: 0.0143
\end{verbatim}
